How Far Tip-Induced Band Bending Widens the Apparent Gap in dI/dV

**Question.** A metal tip stands 1 nm above an n-type semiconductor with 10¹⁸ donors per cm³. Part of the applied voltage drops inside the sample and bends its bands. If the band gap is read as the distance between the two onsets of dI/dV, by how much is it overestimated, and how does the error depend on doping, tip distance and tip work function?

**Answer.** The estimate needs the bending at each onset. A depletion model gives it at the conduction-band onset. For tip work functions below the electron affinity plus the gap, about 5.5 eV for GaAs, the valence-band onset lies in accumulation, where mobile electrons must be included. Tungsten tips meet this condition; platinum and iridium tips lie near or above the limit.

**Model and signs**

The tip is first taken as flat, and the sample surface carries no charge. All donors are ionized, and there are no holes. V is the sample bias relative to the tip. The true gap is E_g, the electron affinity χ, the tip work function φ_t, the vacuum gap d, the donor density N and the relative permittivity ε_r. The bulk Fermi level lies μ above the conduction-band edge, with μ negative if it lies below. The surface bending φ is an energy, positive when the bands bend upward.

A positive sample bias lowers the electron levels of the sample, so the tip Fermi level lies eV above that of the sample. Measured from the sample Fermi level, the vacuum level is at eV + φ_t beside the tip and at −μ + φ + χ beside the sample. Their difference, the vacuum drop, is

D = U − φ, with U = eV + φ_t − χ + μ.

The bands are flat at U = 0. For U > 0 they bend upward and electrons leave the surface.

**Bending in depletion**

Let z run into the sample. The electron potential energy u(z) obeys

u″ = e²(N − n)/(ε₀ε_r),

where n is the electron density. Full depletion means n = 0 down to a depth W, where u and u′ vanish. Integrating twice gives

u(z) = e²N(W − z)²/(2ε₀ε_r).

Setting z = 0 gives φ = e²NW²/(2ε₀ε_r), hence

W = √(2ε₀ε_rφ/(e²N)).

The surface slope has magnitude e²NW/(ε₀ε_r), and the vacuum slope has magnitude D/d. Without surface charge the displacement is continuous, so the vacuum slope is ε_r times the sample slope:

(U − φ)/d = e²NW/ε₀ = √(2e²Nε_rφ/ε₀).

Multiply by d and define the energy

B = e²Nε_r d²/(2ε₀).

The right side becomes √(4Bφ), so

φ + 2√(Bφ) = U.

Adding B completes the square, (√φ + √B)² = B + U. Since √φ is not negative,

√φ = √(B + U) − √B.

For U ≪ B this gives φ ≈ U²/(4B), and most of the voltage drops in vacuum. For U ≫ B it gives φ ≈ U − 2√(BU), and most of it drops in the sample. The two drops are equal at φ = 4B.

**What the onsets measure**

I define an onset as the bias at which the tip Fermi level meets a band edge at the surface. This suits a surface without states in the gap, low temperature, and current carried by states that reach the surface.

At the conduction onset eV = −μ + φ_c. Inserting this in U − φ_c cancels both μ and φ_c, and the vacuum drop is

D_c = φ_t − χ ≡ w.

At the valence onset eV = −μ − E_g + φ_v, and likewise D_v = w − E_g. Subtracting the two onset biases gives

apparent gap = E_g + φ_c − φ_v.

For w > 0 the conduction onset lies in depletion. The vacuum drop there is w = 2√(Bφ_c), so

φ_c = w²/(4B) = ε₀w²/(2e²Nε_r d²).

At fixed w, doubling the doping halves this part of the error, and halving the distance multiplies it by four. At fixed N and d it grows as the square of w.

The bias scale is also stretched. Differentiating √φ = √(B + U) − √B gives

dφ/d(eV) = √φ/√(B + U) = 1 − √(B/(B + U)).

At the onset √φ = w/(2√B) and √(B + U) = √B + w/(2√B), so the slope is w/(w + 2B).

**Keeping the mobile electrons**

In local equilibrium n depends on μ − u. Let P be the electron pressure, with dP/dμ = n. Multiply Poisson's equation by u′ and integrate from the bulk, where u = u′ = 0, to the surface:

(u′)²/2 = (e²/(ε₀ε_r)) [Nφ − P(μ) + P(μ − φ)].

The surface slope has magnitude |D|/(ε_r d). Inserting it, multiplying by ε₀ε_r/(e²N) and using the definition of B gives

φ − [P(μ) − P(μ − φ)]/N = D²/(4B).

This relation covers both signs of bending within the semiclassical model. In strong depletion P(μ − φ) is negligible, so

φ_c = w²/(4B) + P(μ)/N.

For a dilute electron gas P/N = kT; here degeneracy makes it larger.

In accumulation write φ_v = −a, with a > 0. Then

P(μ + a) − P(μ) − Na = N D_v²/(4B) = ε₀D_v²/(2e²ε_r d²).

The right side does not contain N. For a strongly degenerate parabolic band P is proportional to m^(3/2)(μ + a)^(5/2), where m is the electron mass. When this term dominates and a ≫ μ,

a ∝ (|D_v|/d)^(4/5) ε_r^(−2/5) m^(−3/5).

Heavier doping therefore reduces the depletion part of the error but leaves the accumulation part nearly unchanged in this limit. Doping also raises μ, so at high density the condition a ≫ μ fails. There φ_c is no longer large against μ, P(μ − φ) is not negligible, and the full relation must be used: for the parameters of the next section but 10¹⁹ donors per cm³ it gives φ_c = 0.11 eV, against 0.135 eV from w²/(4B) + P(μ)/N.

**Numbers for a moderately doped sample**

Take E_g = 1.4 eV, χ = 4.1 eV, ε_r = 13, m = 0.07 electron masses, N = 10¹⁸ cm⁻³ = 10⁻³ nm⁻³, φ_t = 4.5 eV, d = 1 nm and T = 300 K. These are round, rough values in the regime of cleaved n-type GaAs(110), chosen because that surface can have few states in the gap.

Here B is 0.1176 eV, and w = 4.5 − 4.1 = 0.4 eV. Thus

φ_c = (0.4 eV)²/(4 × 0.1176 eV) = 0.34 eV.

The depletion-only answer is an apparent gap of 1.74 eV, an overestimate of 0.34 eV or 24% of the true gap. The depletion width is 22 nm. The slope at the onset is 0.4/(0.4 + 0.235) = 0.63: of each further 0.1 eV of bias energy, 0.063 eV lifts the surface edge and 0.037 eV moves the tip Fermi level past it.

The electron pressure adds P/N = 0.035 eV, so φ_c becomes 0.375 eV. A numerical solution of Poisson's equation with Fermi–Dirac electrons, with the onset found from its definition, gives the same value. A second case with 2 × 10¹⁸ donors per cm³ and d = 0.8 nm, at the same w, gives 0.310 eV from both the solution and the corrected formula.

At the valence onset D_v = 0.4 − 1.4 = −1.0 eV. The full relation gives φ_v = −0.31 eV, again in agreement with the numerical solution. The planar result is therefore

overestimate = 0.375 + 0.308 ≈ 0.68 eV,

and the apparent gap is 2.08 eV. In this example accumulation supplies nearly half of the error, so assuming that electrons hold the bands flat at negative bias is a poor approximation.

**When both onsets lie in depletion**

If w > E_g, both vacuum drops are positive. When both layers are fully depleted, the pressure terms cancel in the difference:

φ_c − φ_v = [w² − (w − E_g)²]/(4B) = E_g(2w − E_g)/(4B).

This case needs a high tip work function and a large B. The absence of holes requires roughly φ_c < E_g, or w² < 4BE_g. Together with w > E_g this demands B > E_g/4 = 0.35 eV, about three times the value in the example.

The same limit restricts light doping. At the example's w and d, the depletion formula reaches φ_c = E_g at N = 2.4 × 10¹⁷ cm⁻³. Near and below that density holes can no longer be ignored, and the 1/N law should not be extrapolated. It also restricts the tip work function: at the example's N and d, w² < 4BE_g means w < 0.81 eV, or φ_t < 4.9 eV, and the w² law should not be used beyond that.

**How a real tip changes the estimate**

A curved tip exerts its strongest field over a small patch. For a paraboloid of apex radius R, the local vacuum height is d + r²/(2R) at lateral distance r. It doubles at r = √(2Rd), which is 6 nm for R = 20 nm and 14 nm for R = 100 nm. Both are below the 22 nm depletion width. A planar estimate needs √(2Rd) ≫ W, or R ≫ W²/(2d) ≈ 240 nm here; R ≫ d is not enough. The planar limit is approached slowly: φ_c is 0.26 eV at R = 240 nm and 0.35 eV at R = 2400 nm, against 0.375 eV for the flat tip.

An axisymmetric Poisson solution, with the vacuum treated as a parallel plate of the local height, gives φ_c = 0.21 eV for R = 100 nm and 0.14 eV for R = 20 nm, against 0.375 eV for the flat tip. With R = 20 nm the valence-onset bending is −0.25 eV, and the gap overestimate falls to 0.38 eV. This is close to the planar depletion-only result by coincidence: that result leaves out both accumulation and tip curvature, which shift the estimate in opposite directions. The local-plate treatment neglects the curvature of field lines in vacuum. Solving Laplace's equation in the vacuum around the paraboloid lowers each bending by 0.001 to 0.003 eV in magnitude and the overestimate by about 0.005 eV or less.

**Current before the surface edge is reached**

At positive bias an electron can enter an empty state above the bulk conduction edge yet below the raised surface edge, by tunnelling through the depletion layer. Let its energy above the bulk edge be E = xφ. With s = 1 − z/W, the semiclassical exponent is

S = (2W√(2mφ)/ħ) ∫ from √x to 1 of √(s² − x) ds.

The integral equals ½[√(1 − x) − x artanh√(1 − x)]. Inserting W gives W√(2mφ)/ħ = φ/E₀₀, so

S = (φ/E₀₀)[√(1 − x) − x artanh√(1 − x)],
E₀₀ = (ħe/2)√(N/(mε₀ε_r)).

Here E₀₀ = 0.0195 eV. At the bulk edge, with φ = 0.34 eV, the transmission e^(−S) is about 3 × 10⁻⁸, but it rises steeply toward the surface edge.

Suppose that current is already detected when the semiclassical factor e^(−S) reaches one tenth. Wave reflection adds a prefactor of order one, which is left out here. If the tip Fermi level is then δ below the surface edge, the vacuum drop is w − δ and, in the depletion model, φ = (w − δ)²/(4B). Solving this together with S = ln 10 gives δ = 0.09 eV and φ = 0.20 eV. The onset is displaced from its flat-band position by φ − δ = 0.11 eV instead of 0.34 eV. The lower bias reduces the bending as well as the barrier, which makes the reading sensitive to the detection threshold.

**Limits at negative bias**

Flat band occurs at −0.44 V, while the planar valence onset lies at −1.75 V. Between them the surface holds accumulated conduction electrons, reaching 5.5 × 10¹² cm⁻² at the valence onset. They can tunnel into the tip and give current inside the apparent gap. The estimate applies if the valence onset can be distinguished from that current.

Quantum confinement keeps these electrons away from a hard surface wall. With such a wall, a planar Schrödinger–Poisson calculation at the same surface field changes φ_v from −0.31 to −0.43 eV. The size of this change depends on the boundary condition: matching ψ′/m to a vacuum barrier of about 4 eV lets the envelope extrapolate to zero about 1.4 nm outside the surface and gives −0.34 eV. Nonparabolicity acts the other way: for the two-band dispersion E(1 + E/E_g) = ħ²k²/(2m), the electron density at the semiclassical surface Fermi energy is 1.39 times the parabolic value, so less bending is needed to hold the charge, and the semiclassical φ_v becomes −0.28 eV. The surface Fermi level, 0.35 eV above the band edge in the parabolic model, also lies above the L valleys of GaAs, roughly 0.29 eV up; including them with a total density-of-states mass near 0.56 electron masses gives −0.26 eV. The empty surface band of GaAs(110), reported roughly 0.3 eV above the band edge, can fill as well: an illustrative band starting at 0.33 eV with 10¹⁴ to 10¹⁵ states per cm² and eV gives −0.27 to −0.22 eV for the parabolic valley. The value −0.31 eV belongs to a single parabolic valley with an uncharged surface.

Valence electrons can also tunnel through the bent region. In a one-band estimate with a light-hole mass of 0.08 electron masses, the transmission at the bulk valence edge is about 10⁻⁷. Energies nearer the surface edge meet a much smaller barrier. If current is detected when the semiclassical factor reaches one tenth, the tip Fermi level lies 0.15 eV above the surface valence edge, the bending is −0.27 eV, and the onset is displaced by 0.12 eV instead of 0.31 eV.

**Setting the estimate beside a real surface**

For cleaved n-type GaAs(110), one assumption that can fail is the absence of surface charge. The depleted layer holds 2.2 × 10¹² charges per cm². Positive surface charge of that density would terminate the whole vacuum field at the conduction onset and reduce φ_c from 0.34 eV to zero in the depletion model. Steps and defects can supply surface states, so the estimate belongs to clean terraces.

The tip work function is also uncertain. With everything else fixed, changing it by ±0.1 eV changes the depletion value from 0.34 eV to 0.53 or 0.19 eV. A cube with the side of the depletion width contains about 11 donors; for random placement the relative number fluctuation is 1/√10.8, or 30%, so the bending should vary from place to place. At 300 K the thermal width 3.5kT is 0.09 eV, which blurs the onsets.

The surface field in the semiconductor is 0.31 MV/cm at the conduction onset and 0.77 MV/cm at the planar valence onset. In both cases the bending is smaller than E_g, so an electron crossing the layer cannot gain enough energy from it to create an electron–hole pair across the gap.

For these parameters the error is thus a few tenths of an electronvolt: 0.34 eV from planar depletion alone, 0.68 eV with planar accumulation, and about 0.38 eV for a 20 nm tip in the local-plate treatment. These values take the onsets at the surface band edges. If current is detected at a layer transmission of one tenth on both sides, the planar value with mobile electrons falls from 0.68 eV to about 0.27 eV, made of 0.15 eV at the conduction onset and 0.12 eV at the valence onset. The tunnelling and quantum corrections were sized separately in planar geometry and cannot simply be added to the value for the 20 nm tip. A correction to a measured gap therefore needs the tip's radius, distance and work function and the detection threshold, as well as the doping. The numerical output lists the main values used here.

Computed values

```
INPUT (rough values, n-GaAs(110) regime)
true gap 1.40 eV; affinity 4.10 eV
tip work function 4.50 eV; eps_r 13.0
electron mass 0.07 m_e; light hole 0.08 m_e
donors 1.00e+18 cm^-3; vacuum gap 1.00 nm
temperature 300 K; kT 0.0259 eV
PLANAR MODEL
bulk Fermi level above band edge 0.0389 eV
flat-band sample bias -0.4389 V
B 0.1176 eV; vacuum drop at c onset 0.400 eV
vacuum drop at v onset -1.000 eV
bias 0.0 V: depletion 0.1625, Poisson 0.1789 eV
bias 0.5 V: depletion 0.4691, Poisson 0.4810 eV
bias 1.0 V: depletion 0.8184, Poisson 0.8282 eV
c-onset bending, depletion formula 0.3401 eV
electron pressure correction P/N 0.0353 eV
c-onset bending, corrected formula 0.3754 eV
c-onset bending, Poisson 0.3754 eV
v-onset bending, first integral -0.3081 eV
v-onset bending, Poisson -0.3081 eV
onset biases: c 0.3365 V, v -1.7471 V
apparent gap, depletion only 1.740 eV
apparent gap, full planar Poisson 2.084 eV
planar gap overestimate 0.684 eV
d(bending)/d(eV) at c onset 0.630
second case 2e18 cm^-3, 0.8 nm: Poisson 0.3098 eV
second case, corrected formula 0.3098 eV
NEGLECTED EFFECTS
depletion width at c onset 22.11 nm
c-onset bending, tip radius 20 nm 0.137 eV
mesh shift for that value +0.0002 eV
c-onset bending, tip radius 100 nm 0.213 eV
v-onset bending, tip radius 20 nm -0.246 eV
gap overestimate, radius 20 nm 0.384 eV
depletion tunnelling energy E00 0.0195 eV
layer transmission at bulk edge 2.6e-08
level below surface edge at T=0.1: 0.091 eV
bending at that bias 0.203 eV
c-onset shift if T=0.1 is detected 0.113 eV
v-onset bending, quantum layer -0.427 eV
quantum mesh and box shift -0.0001 eV
light-hole leak exponent at v onset 15.78
light-hole leak transmission 1.4e-07
nonparabolic density factor 1.39
accumulated sheet density 5.53e+12 cm^-2
depleted sheet density 2.21e+12 cm^-2
donors in a cube of depletion width 10.8
semiconductor field at c onset 0.308 MV/cm
thermal width 3.5 kT 0.090 eV
doping where c bending = gap 2.43e+17 cm^-3
```
